# Pseudo-arclength continuation through the hysteresis folds of an inductive discharge: test program

```python
"""
Result under test: for the parameters and density range below, a model of an
inductive argon discharge with capacitive coupling and stepwise ionization has
an S-shaped curve of steady states versus coil current.
Pseudo-arclength continuation follows it through both folds; the middle branch
has exactly one positive Jacobian eigenvalue and the outer branches have none.

State u = (ln n, ln T, ln m): n electron density (m^-3), T electron
temperature (eV), m density of long-lived 4s atoms (m^-3).
z = (u, ln I), with I the peak coil current (A). Time dependence exp(i w t).
Rates are rough Maxwellian fits for argon; all internal lengths are in metres.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv

QE, ME, EPS0, MU0 = sc.e, sc.m_e, sc.epsilon_0, sc.mu_0
M_AR = 39.95 * sc.atomic_mass


def make_model(**changes):
    p = SimpleNamespace(
        pressure_mtorr=30.0, gas_temp=400.0, radius=0.03, length=0.20,
        coil_radius=0.04, turns=10, freq=2.0e6, cap=20e-12,
        beta=0.5, k_quench=1.0e-13, step_factor=1.0,
        ion_cross_section=1.0e-18, diffusion_times_density=2.0e20)
    for name, value in changes.items():
        setattr(p, name, value)
    p.omega = 2 * np.pi * p.freq
    p.gas = p.pressure_mtorr * 1e-3 * sc.torr / (sc.k * p.gas_temp)
    p.volume = np.pi * p.radius**2 * p.length
    ion_path = 1 / (p.gas * p.ion_cross_section)
    p.h_side = 0.80 / np.sqrt(4 + p.radius / ion_path)
    p.h_end = 0.86 / np.sqrt(3 + p.length / (2 * ion_path))
    p.loss_area = (2 * np.pi * p.radius * p.length * p.h_side
                   + 2 * np.pi * p.radius**2 * p.h_end)
    inverse_square = (2.405 / p.radius)**2 + (np.pi / p.length)**2
    p.nu_meta = p.diffusion_times_density / p.gas * inverse_square
    p.coil_l = MU0 * np.pi * p.turns**2 * p.coil_radius**2 / p.length
    return p


def rates(T, p):
    ionize = 2.3e-14 * T**0.6 * np.exp(-17.4 / T)
    excite = 2.5e-14 * T**0.33 * np.exp(-12.8 / T)
    step = p.step_factor * 2.7e-13 * T**0.26 * np.exp(-4.6 / T)
    elastic = 1.0e-13 * (T / 2.5)**1.4
    return ionize, excite, step, elastic


def wall_rate(T, p):
    return np.sqrt(QE * T / M_AR) * p.loss_area / p.volume


def energy_loss(T, m, p):
    """Energy loss per electron, eV/s, without excitation from 4s to 4p."""
    ki, kx, ks, ke = rates(T, p)
    gas_ev = sc.k * p.gas_temp / QE
    wall_cost = 2.5 + 0.5 * np.log(M_AR / (2 * np.pi * ME))
    return (p.gas * (15.76 * ki + 12.1 * kx + 3 * ME / M_AR * ke * (T - gas_ev))
            + m * (4.2 * ks + 0.1 * p.k_quench)
            + wall_rate(T, p) * wall_cost * T)


def permittivity(n, T, p):
    nu = p.gas * rates(T, p)[3]
    return 1 - n * QE**2 / (EPS0 * ME) / (p.omega * (p.omega - 1j * nu))


def inductive_impedance(n, T, p):
    eps = permittivity(n, T, p)
    k = p.omega / sc.c * np.sqrt(eps)
    x = k * p.radius
    return (2 * np.pi * p.turns**2 * p.radius / p.length
            * 1j * k * jv(1, x) / (p.omega * EPS0 * eps * jv(0, x)))


def capacitive_resistance(n, T, p):
    nu = p.gas * rates(T, p)[3]
    resistivity = ME * (nu + 1j * p.omega) / (n * QE**2)
    z = (resistivity * 0.5 * p.length / (np.pi * p.radius**2)
         + 1 / (1j * p.omega * p.cap))
    return (p.omega * p.coil_l)**2 * z.real / abs(z)**2


def total_resistance(n, T, p):
    return inductive_impedance(n, T, p).real + capacitive_resistance(n, T, p)


def rhs(u, ln_current, p):
    n, T, m = np.exp(u)
    ki, kx, ks, _ = rates(T, p)
    growth = p.gas * ki + m * ks - wall_rate(T, p)
    heating = (0.5 * np.exp(2 * ln_current) * total_resistance(n, T, p)
               / (QE * p.volume * n))
    warming = 2 / (3 * T) * (heating - energy_loss(T, m, p)) - growth
    meta = (p.beta * kx * p.gas * n / m - n * (ks + p.k_quench) - p.nu_meta)
    return np.array([growth, warming, meta])


def steady_at_density(ln_n, p):
    """Explicit curve: solve particle balance, then obtain the current."""
    n = np.exp(ln_n)

    def pool(T):
        _, kx, ks, _ = rates(T, p)
        return p.beta * kx * p.gas * n / (n * (ks + p.k_quench) + p.nu_meta)

    def balance(T):
        ki, _, ks, _ = rates(T, p)
        return p.gas * ki + pool(T) * ks - wall_rate(T, p)

    T = brentq(balance, 1.0, 8.0, xtol=1e-13, rtol=1e-14)
    m = pool(T)
    square = (2 * QE * p.volume * n * energy_loss(T, m, p)
              / total_resistance(n, T, p))
    return np.array([ln_n, np.log(T), np.log(m), 0.5 * np.log(square)])


GRID = np.linspace(np.log(1e14), np.log(3e18), 160)


def explicit_folds(p):
    y = np.array([steady_at_density(x, p)[3] for x in GRID])
    found = []
    for i in range(1, len(GRID) - 1):
        if (y[i] - y[i - 1]) * (y[i + 1] - y[i]) < 0:
            sign = -1 if y[i] > y[i - 1] else 1
            best = minimize_scalar(
                lambda x: sign * steady_at_density(x, p)[3],
                bounds=(GRID[i - 1], GRID[i + 1]), method="bounded",
                options={"xatol": 1e-9})
            found.append(steady_at_density(best.x, p))
    return found


def states_at_current(current, p):
    def miss(x):
        return steady_at_density(x, p)[3] - np.log(current)
    y = [miss(x) for x in GRID]
    return [steady_at_density(brentq(miss, GRID[i], GRID[i + 1], xtol=1e-12), p)
            for i in range(len(GRID) - 1) if y[i] * y[i + 1] < 0]


def extended_jacobian(z, p):
    h, columns = 1e-5, []
    for j in range(4):
        d = np.zeros(4)
        d[j] = h
        up, down = z + d, z - d
        columns.append((rhs(up[:3], up[3], p) - rhs(down[:3], down[3], p))
                       / (2 * h))
    return np.array(columns).T


ROW_SCALE = np.array([1e4, 1e6, 1e4])


def bordered(z, row, p):
    return np.vstack([extended_jacobian(z, p) / ROW_SCALE[:, None], row])


def tangent_at(z, reference, p):
    t = np.linalg.solve(bordered(z, reference, p), [0.0, 0.0, 0.0, 1.0])
    return t / np.linalg.norm(t)


def correct(base, tangent, ds, p):
    z = base + ds * tangent
    for _ in range(15):
        residual = np.append(rhs(z[:3], z[3], p) / ROW_SCALE,
                             tangent @ (z - base) - ds)
        change = np.linalg.solve(bordered(z, tangent, p), -residual)
        if not np.all(np.isfinite(change)) or np.linalg.norm(change) > 2:
            return None
        z = z + change
        if np.linalg.norm(change) < 1e-10:
            return z
    return None


def trace(p, ds_max):
    z = steady_at_density(np.log(2e14), p)
    t = tangent_at(z, np.array([1.0, 0, 0, 0]), p)
    points, tangents, folds, ds = [z], [t], [], ds_max
    while z[0] < np.log(1e18):
        assert len(points) < 3000 and ds > 1e-6
        new = correct(z, t, ds, p)
        if new is None:
            ds *= 0.5
            continue
        t_new = tangent_at(new, t, p)
        if t[3] * t_new[3] < 0:
            def current_slope(s):
                return tangent_at(correct(z, t, s, p), t, p)[3]
            s_fold = brentq(current_slope, 0.0, ds, xtol=1e-11)
            folds.append(correct(z, t, s_fold, p))
        z, t = new, t_new
        points.append(z)
        tangents.append(t)
        ds = min(ds_max, 1.5 * ds)
    return np.array(points), np.array(tangents), folds


def evolve(u, current, duration, p, rtol=1e-8):
    out = solve_ivp(lambda _, y: rhs(y, np.log(current), p), (0, duration), u,
                    method="LSODA", rtol=rtol, atol=rtol * 0.1)
    assert out.success
    return out.y[:, -1]


def field_solution_resistance(n, T, p, cells=500):
    """Axial magnetic field H(r) by finite differences, then Joule heat."""
    h = p.radius / cells
    admittivity = 1j * p.omega * EPS0 * permittivity(n, T, p)
    k2 = -1j * p.omega * MU0 * admittivity
    matrix = np.zeros((cells + 1, cells + 1), complex)
    matrix[0, 0], matrix[0, 1] = -0.5 + k2 * h**2 / 8, 0.5
    for i in range(1, cells):
        matrix[i, i - 1], matrix[i, i + 1] = i - 0.5, i + 0.5
        matrix[i, i] = -2 * i + k2 * i * h**2
    matrix[cells, cells] = 1
    source = np.zeros(cells + 1, complex)
    source[-1] = p.turns / p.length
    field = np.linalg.solve(matrix, source)
    electric = -np.diff(field) / h / admittivity
    r_mid = (np.arange(cells) + 0.5) * h
    return np.sum(admittivity.real * abs(electric)**2
                  * 2 * np.pi * r_mid * h * p.length)


model = make_model()

# Electromagnetic resistance: full field solution and weak-screening limit.
r_formula = inductive_impedance(3e17, 2.3, model).real
r_field = field_solution_resistance(3e17, 2.3, model)
assert abs(r_field / r_formula - 1) < 1e-3
sigma_low = (1j * model.omega * EPS0 * permittivity(1e14, 2.5, model)).real
r_weak = (np.pi * sigma_low * (model.omega * MU0 * model.turns)**2
          * model.radius**4 / (8 * model.length))
assert abs(inductive_impedance(1e14, 2.5, model).real / r_weak - 1) < 1e-3

# Continuation against extrema of the explicit curve.
points, tangents, folds = trace(model, 0.08)
_, _, folds_fine = trace(model, 0.04)
reference = explicit_folds(model)
assert len(folds) == len(folds_fine) == len(reference) == 2
for a, b in zip(folds, reference):
    assert abs(a[3] - b[3]) < 1e-7 and abs(a[0] - b[0]) < 1e-4
step_shift = max(abs(np.exp(a[3]) - np.exp(b[3]))
                 for a, b in zip(folds, folds_fine))
assert step_shift < 1e-6
up_fold, down_fold = folds
i_up, i_down = np.exp(up_fold[3]), np.exp(down_fold[3])
assert i_up > i_down

# Eigenvalue count on every traced point.
for z, t in zip(points, tangents):
    jac = extended_jacobian(z, model)
    positive = np.sum(np.linalg.eigvals(jac[:, :3]).real > 0)
    middle = up_fold[0] < z[0] < down_fold[0]
    assert positive == (1 if middle else 0)
    assert jac[0, 1] * jac[2, 2] - jac[0, 2] * jac[2, 1] < 0

# Determinant relation, using the slope of the explicit curve.
for density in (5e14, 1e16, 5e17):
    x = np.log(density)
    z = steady_at_density(x, model)
    slope = (steady_at_density(x + 1e-3, model)[3]
             - steady_at_density(x - 1e-3, model)[3]) / 2e-3
    jac = extended_jacobian(z, model)
    predicted = slope * jac[1, 3] * (jac[0, 1] * jac[2, 2]
                                     - jac[0, 2] * jac[2, 1])
    assert abs(np.linalg.det(jac[:, :3]) / predicted - 1) < 1e-3

# Fold criterion and regularity of the bordered matrix.
exponents, singular = [], []
for z in folds:
    side = [steady_at_density(z[0] + d, model) for d in (-1e-3, 1e-3)]
    loss = [s[0] + np.log(energy_loss(np.exp(s[1]), np.exp(s[2]), model))
            for s in side]
    res = [np.log(total_resistance(np.exp(s[0]), np.exp(s[1]), model))
           for s in side]
    exponents.append(((loss[1] - loss[0]) / 2e-3, (res[1] - res[0]) / 2e-3))
    assert abs(exponents[-1][0] - exponents[-1][1]) < 1e-4
    t = tangent_at(z, np.array([1.0, 0, 0, 0]), model)
    full = bordered(z, t, model)
    singular.append((np.linalg.svd(full[:3, :3], compute_uv=False)[-1],
                     np.linalg.svd(full, compute_uv=False)[-1]))
    assert singular[-1][0] < 1e-3 * singular[-1][1]

# Coexistence, saddle growth, and destinations from the saddle.
i_mid = np.sqrt(i_up * i_down)
states = states_at_current(i_mid, model)
assert len(states) == 3
assert len(states_at_current(0.99 * i_down, model)) == 1
assert len(states_at_current(1.01 * i_up, model)) == 1
leading = [max(np.linalg.eigvals(extended_jacobian(s, model)[:, :3]).real)
           for s in states]
saddle = states[1][:3]
values, vectors = np.linalg.eig(extended_jacobian(states[1], model)[:, :3])
index = np.argmax(values.real)
direction = vectors[:, index].real
direction = direction / np.linalg.norm(direction) * np.sign(direction[0])
late = evolve(saddle + 1e-4 * direction, i_mid, 1 / leading[1], model, 1e-11)
measured_growth = leading[1] * np.log((late - saddle) @ direction / 1e-4)
assert abs(measured_growth / leading[1] - 1) < 1e-2
for sign, target in ((1, states[2]), (-1, states[0])):
    end = evolve(saddle + sign * 0.01 * direction, i_mid, 0.2, model)
    assert np.max(abs(end - target[:3])) < 1e-3

# Jumps occur just outside, and not just inside, the fold currents.
low = states_at_current(0.99 * i_up, model)[0][:3]
high = states_at_current(1.01 * i_down, model)[-1][:3]
for start, inside, outside in ((low, 0.99 * i_up, 1.01 * i_up),
                               (high, 1.01 * i_down, 0.99 * i_down)):
    stay = evolve(start + np.array([0.01, 0, 0]), inside, 0.4, model)
    assert np.max(abs(stay - start)) < 1e-3
    jump = evolve(start, outside, 0.4, model)
    target = states_at_current(outside, model)[0][:3]
    assert np.max(abs(jump - target)) < 1e-3
    assert abs(jump[0] - start[0]) > 1

# Remove each mechanism in turn and count the folds within the density grid.
no_step = explicit_folds(make_model(step_factor=0.0))
no_cap = explicit_folds(make_model(cap=1e-18))
assert len(no_step) == 0 and len(no_cap) == 1

# Rough sizes of some neglected effects, and changes of input. The sheath variant
# keeps one capacitance, estimated at the original upward fold, along the curve.
n_e, t_e = np.exp(up_fold[:2])
n_h, t_h, m_h = np.exp(down_fold[:3])
voltage = model.omega * model.coil_l * i_up
sheath_area = np.pi * model.radius * model.length
debye = np.sqrt(EPS0 * t_e / (QE * n_e * model.h_side))


def sheath_voltage(s):
    each = s / (EPS0 * sheath_area)
    return voltage * each / (1 / model.cap + 2 * each)


sheath = brentq(lambda s: s - np.sqrt(2) / 3 * debye
                * (2 * sheath_voltage(s) / t_e)**0.75, 1e-7, 0.2)
cap_eff = 1 / (1 / model.cap + 2 * sheath / (EPS0 * sheath_area))
variants = [("sheath-reduced capacitance", make_model(cap=cap_eff)),
            ("4s quenching doubled", make_model(k_quench=2e-13)),
            ("also 4s yield halved", make_model(k_quench=2e-13, beta=0.25))]
pooling = max(6e-16 * np.exp(2 * z[2] - z[0]) / wall_rate(np.exp(z[1]), model)
              for z in points)


def electron_relaxation(n, T):
    speed = np.sqrt(3 * QE * T / ME)
    rate = n * QE**4 * 10 / (4 * np.pi * EPS0**2 * ME**2 * speed**3)
    ki, kx, _, _ = rates(T, model)
    return rate / (model.gas * (ki + kx))


mean_speed = np.sqrt(8 * QE * t_e / (np.pi * ME))
nu_e = model.gas * rates(t_e, model)[3]
axis_factor = model.length / np.hypot(model.length, 2 * model.coil_radius)
vacuum_x = model.omega * MU0 * np.pi * (model.turns * model.radius)**2 / model.length
reactance_shift = ((inductive_impedance(n_h, t_h, model).imag - vacuum_x)
                   / (model.omega * model.coil_l))
elastic_heat = (3 * ME / M_AR * model.gas * rates(t_h, model)[3]
                * (t_h - sc.k * model.gas_temp / QE))
ion_heat = wall_rate(t_h, model) * t_h * np.log(1 / model.h_side)
gas_rise = (QE * n_h * model.volume * (elastic_heat + ion_heat)
            / (4 * np.pi * model.length * 0.022))

print(f"pressure {model.pressure_mtorr:.0f} mTorr; gas {model.gas_temp:.0f} K")
print(f"plasma radius {100*model.radius:.1f} cm; length {100*model.length:.1f} cm")
print(f"coil radius {100*model.coil_radius:.1f} cm; turns {model.turns}")
print(f"frequency {model.freq/1e6:.1f} MHz; capacitance {model.cap*1e12:.1f} pF")
print(f"gas density {model.gas*1e-6:.3e} cm^-3")
print(f"edge factors: side {model.h_side:.4f}, end {model.h_end:.4f}")
print(f"4s wall loss rate {model.nu_meta:.1f} s^-1")
print(f"coil inductance {model.coil_l*1e6:.3f} uH")
print(f"R_ind at 3e11 cm^-3, 2.3 eV: formula {r_formula:.5f} ohm")
print(f"same from finite differences: {r_field:.5f} ohm")
print(f"continuation points {len(points)}; maximum step 0.08")
for label, z, ex, sv in zip(("upward", "downward"), folds, exponents, singular):
    print(f"{label} fold current {np.exp(z[3]):.5f} A")
    print(f"  density {np.exp(z[0])*1e-6:.4e} cm^-3; T {np.exp(z[1]):.4f} eV")
    print(f"  log slopes: loss {ex[0]:.5f}, resistance {ex[1]:.5f}")
    print(f"  least singular value: fixed I {sv[0]:.1e}, bordered {sv[1]:.1e}")
print(f"fold current shift on halving step {step_shift:.1e} A")
print(f"hysteresis width {i_up-i_down:.4f} A; test current {i_mid:.5f} A")
for label, z, eig in zip(("low", "middle", "high"), states, leading):
    n, T, m = np.exp(z[:3])
    p_ind = 0.5 * i_mid**2 * inductive_impedance(n, T, model).real
    p_cap = 0.5 * i_mid**2 * capacitive_resistance(n, T, model)
    print(f"{label}: n {n*1e-6:.4e} cm^-3; T {T:.4f} eV; 4s {m*1e-6:.3e} cm^-3")
    print(f"  P_ind {p_ind:.4f} W; P_cap {p_cap:.5f} W; eigenvalue {eig:.2f} s^-1")
print(f"saddle growth from time integration {measured_growth:.2f} s^-1")
print(f"folds on density grid without stepwise ionization: {len(no_step)}")
print(f"folds without capacitive coupling: {len(no_cap)}")
print(f"coil voltage at upward fold {voltage:.1f} V")
print(f"Child sheath there {sheath*1000:.2f} mm; net C {cap_eff*1e12:.2f} pF")
for label, changed in variants:
    found = explicit_folds(changed)
    currents = ", ".join(f"{np.exp(z[3]):.4f}" for z in found) or "none"
    print(f"{label}: fold currents {currents} A")
print(f"largest pooling/wall-loss ratio {pooling:.4f}")
print(f"e-e/inelastic rate: upward fold {electron_relaxation(n_e, t_e):.4f}")
print(f"e-e/inelastic rate: downward fold {electron_relaxation(n_h, t_h):.4f}")
print(f"electron path/radius at upward fold {mean_speed/nu_e/model.radius:.4f}")
print(f"sheath/ohmic heating scale {2*mean_speed/(nu_e*model.length/2):.4f}")
print(f"finite-coil centre field factor {axis_factor:.4f}")
print(f"relative coil reactance shift, downward fold {reactance_shift:.5f}")
print(f"gas heating scale at downward fold {gas_rise:.2f} K")
print("no test failed")
```

It prints:

```
pressure 30 mTorr; gas 400 K
plasma radius 3.0 cm; length 20.0 cm
coil radius 4.0 cm; turns 10
frequency 2.0 MHz; capacitance 20.0 pF
gas density 7.242e+14 cm^-3
edge factors: side 0.1577, end 0.0990
4s wall loss rate 1842.9 s^-1
coil inductance 3.158 uH
R_ind at 3e11 cm^-3, 2.3 eV: formula 4.13850 ohm
same from finite differences: 4.13849 ohm
continuation points 127; maximum step 0.08
upward fold current 5.24184 A
  density 3.1875e+09 cm^-3; T 2.4479 eV
  log slopes: loss 0.91359, resistance 0.91359
  least singular value: fixed I 9.8e-11, bordered 3.2e-01
downward fold current 4.58956 A
  density 8.6465e+10 cm^-3; T 2.3055 eV
  log slopes: loss 0.96231, resistance 0.96231
  least singular value: fixed I 2.5e-11, bordered 1.0e+00
fold current shift on halving step 8.9e-14 A
hysteresis width 0.6523 A; test current 4.90487 A
low: n 1.4128e+09 cm^-3; T 2.4777 eV; 4s 4.781e+10 cm^-3
  P_ind 0.2575 W; P_cap 0.07645 W; eigenvalue -1890.81 s^-1
middle: n 1.3400e+10 cm^-3; T 2.3724 eV; 4s 1.909e+11 cm^-3
  P_ind 2.5737 W; P_cap 0.00755 W; eigenvalue 2230.43 s^-1
high: n 3.2095e+11 cm^-3; T 2.2908 eV; 4s 2.957e+11 cm^-3
  P_ind 52.4880 W; P_cap 0.00030 W; eigenvalue -8833.85 s^-1
saddle growth from time integration 2230.51 s^-1
folds on density grid without stepwise ionization: 0
folds without capacitive coupling: 1
coil voltage at upward fold 208.0 V
Child sheath there 4.01 mm; net C 10.20 pF
sheath-reduced capacitance: fold currents 5.4106, 4.5897 A
4s quenching doubled: fold currents 5.2896, 4.9460 A
also 4s yield halved: fold currents 5.4891, 5.3387 A
largest pooling/wall-loss ratio 0.0639
e-e/inelastic rate: upward fold 0.1139
e-e/inelastic rate: downward fold 4.8530
electron path/radius at upward fold 0.4963
sheath/ohmic heating scale 0.2978
finite-coil centre field factor 0.9285
relative coil reactance shift, downward fold -0.00988
gas heating scale at downward fold 17.23 K
no test failed
```
